ZERO-POINT MOTION, COHESION AND LATTICE DILATION: LiH AND LiD

Student: A static lattice calculation contains no nuclear mass. It therefore gives LiH and LiD the same lattice constant. What makes them differ?

Lecturer: The zero-point energy of the vibrations. It depends on mass and on volume, so it enters the condition that fixes the volume. Let me state the premises first.

(1) Born–Oppenheimer: the energy at fixed nuclei depends on nuclear charges and positions, not on nuclear masses.
(2) Quasi-harmonic approximation: at each volume the nuclei vibrate harmonically, with frequencies ωᵢ that depend on the volume.
(3) Temperature and external pressure are zero.
(4) The crystal is cubic and symmetry fixes all atomic positions in the cell, so the volume is the one free variable.

Student: Per atom, or per crystal?

Lecturer: Per unit. A unit is one atom in a crystal with one atom per primitive cell, and one formula unit in LiH. V is the volume per unit, Φ(V) the static energy per unit, E(V) the zero-point energy per unit. The zero of energy is the free atoms at rest, far apart. Then

U(V) = Φ(V) + E(V), with E(V) = Σ ½ħωᵢ(V),

where the sum stands for the sum over all modes of the crystal divided by the number of units.

Let V₀ be the volume at which Φ has its minimum. The static pressure is −Φ′(V), and the bulk modulus is −V dP/dV. Hence

Φ′(V₀) = 0, B₀ = V₀ Φ″(V₀) > 0.

THE DEBYE ZERO-POINT ENERGY

Student: The sum runs over a whole phonon spectrum. How do you get one number from it?

Lecturer: By a model spectrum. Take three branches, each with ω = vk and the same speed v, and cut them off at a wavevector k_D. A crystal of N units has volume NV, and its allowed wavevectors have density NV/(2π)³. Each branch must hold N modes:

N = [NV/(2π)³] · (4π/3) k_D³, so k_D³ = 6π²/V.

With ω_D = v k_D, the fraction of a branch that lies below ω is (ω/ω_D)³. Differentiate, and multiply by three branches:

g(ω) = 9ω²/ω_D³ per unit, for 0 < ω < ω_D.

Its integral is 3, the number of modes per unit. The zero-point energy is

E = ∫ ½ħω · 9ω²/ω_D³ dω = (9/8) ħω_D = (9/8) kΘ,

with the limits 0 and ω_D, and with the Debye temperature defined by kΘ = ħω_D.

Student: So it is (9/8)kΘ per atom?

Lecturer: Per atom if the unit is one atom. In LiH, three branches of this kind hold three modes per formula unit, and six are needed. We shall have to supply the other three.

THE ZERO-POINT PRESSURE

Student: Energy alone does not push the lattice apart. Why should the volume care?

Lecturer: Because Θ depends on the volume. Define the Grüneisen parameter

γ = −d ln Θ / d ln V.

Since E is proportional to Θ, we have d ln E/d ln V = −γ, which is the same as E′(V) = −γE/V. The pressure exerted by the zero-point motion is therefore

P_zp = −E′(V) = γE/V.

For positive γ the frequencies fall on expansion. Expansion then lowers the zero-point energy, and the pressure is outward.

Student: And if the spectrum is not a Debye spectrum?

Lecturer: Give each mode its own γᵢ = −d ln ωᵢ/d ln V. Differentiating the sum term by term gives

P_zp = (1/V) Σ γᵢ · ½ħωᵢ.

If all γᵢ have one value γ, the sum is again γE/V. We shall use that form for LiH.

THE DILATION

Student: Now you need the new equilibrium volume. Do you have to know Φ(V) everywhere?

Lecturer: Not to first order in E. The equilibrium condition is

Φ′(V) + E′(V) = 0.

Write δ = V − V₀. Expand the first term about V₀, where Φ′ vanishes: Φ′(V) = (B₀/V₀)δ + terms in δ². The second term is already of first order in the zero-point energy, so it may be taken at V₀: E′(V) = −γE/V₀ + terms of order Eδ. Here and below, E and γ without an argument are the values at V₀. Balancing the leading terms gives

δ/V₀ = γE/(B₀V₀).

This makes δ itself of order E, so the dropped terms, δ² and Eδ, are both of order E².

Student: Can I read that as a pressure divided by a stiffness?

Lecturer: Yes. The right side is P_zp/B₀, with P_zp taken at V₀.

THE COHESIVE ENERGY

Student: The crystal has expanded away from the static minimum. Shouldn't the cohesive energy pay for that as well?

Lecturer: It changes at second order. Expand the total energy:

U(V) = Φ(V₀) + B₀δ²/(2V₀) + E − γEδ/V₀ + third-order terms.

Insert δ = γE/B₀. The elastic term costs (γE)²/(2B₀V₀). The last term gains (γE)²/(B₀V₀), twice as much. The cohesive energy is the energy needed to take the crystal at rest apart into free atoms at rest, so it equals −U at equilibrium:

E_coh = −Φ(V₀) − E + (γE)²/(2B₀V₀) + third-order terms.

Student: So the expansion returns half of what the falling frequencies offer.

Lecturer: Yes, at this order. At first order the cohesion is reduced by E itself, and γ does not appear.

Student: Why does nothing similar get subtracted from the free atoms?

Lecturer: A free atom has no restoring force on its centre of mass. At rest it has no vibrational energy, so the whole of E counts against the crystal.

THE LENNARD-JONES SOLID

Student: You have γ, E and B₀ as three separate quantities. Is there a case where they all follow from one potential?

Lecturer: Take a model crystal of identical atoms of mass m with the pair energy

φ(r) = 4ε[(σ/r)¹² − (σ/r)⁶].

Measure lengths in σ and energies in ε. The static energy per atom becomes ε times a function of V/σ³. Its minimum therefore lies at a fixed value of V₀/σ³, and B₀V₀/ε is a pure number.

A force constant is a second derivative of energy with respect to position, so it is ε/σ² times a pure number. Divide by m and take the root: each frequency is

ωᵢ = wᵢ √(ε/m)/σ,

where wᵢ depends on V/σ³ alone. With the de Boer parameter Λ = h/(σ√(mε)) and ħ = h/2π,

½ħωᵢ/ε = (Λ/4π) wᵢ.

So E/ε is Λ times a pure number. The γᵢ are pure numbers too. It follows that the reduction of the cohesion, in units of ε, and the relative dilation are both linear in Λ at leading order. The next terms go as Λ².

Student: "A pure number" could hide anything. Can you produce it?

Lecturer: For a definite case: the face-centred cubic crystal with interactions between nearest neighbours, and a Debye spectrum fitted to the mean square frequency. Let r₀ = 2^(1/6) σ be the position of the minimum of φ. Then

φ(r) = ε[(r₀/r)¹² − 2(r₀/r)⁶].

Each atom has 12 neighbours and each bond is shared by two atoms, so Φ = 6φ. The static minimum is at r = r₀. Let x = V/V₀, so that r/r₀ = x^(1/3):

Φ = 6ε(x⁻⁴ − 2x⁻²).

The second derivative at x = 1 is 6ε(20 − 12) = 48ε. Since B₀V₀ = V₀²Φ″(V₀), this is B₀V₀ = 48ε.

Student: And the mean square frequency? You would need the phonons throughout the zone.

Lecturer: The trace of the dynamical matrix is enough, because it equals the sum of the three squared frequencies. Its terms with a phase factor between different atoms average to zero over the zone. What remains is 1/m times the sum, over the 12 neighbours, of the trace of the second-derivative matrix of φ. That trace is the Laplacian. In three dimensions ∇²r⁻ⁿ = n(n − 1)r⁻ⁿ⁻², so

∇²φ = (12ε/r₀²) q(x), with q(x) = 11x^(−14/3) − 5x^(−8/3).

Multiply by 12 neighbours and divide by 3 branches:

⟨ω²⟩ = 48 ε q(x)/(m r₀²).

For a Debye spectrum the mean square frequency is ∫ω² · 3ω²/ω_D³ dω = (3/5)ω_D². Hence

ω_D² = 80 ε q(x)/(m r₀²).

At x = 1 we have q = 6, which gives ω_D = 4√30 · √(ε/m)/r₀.

Student: Then γ must come from q.

Lecturer: It does. Since ω_D is proportional to √q,

γ = −½ d ln q/d ln x at x = 1, which is ½ · (11·14/3 − 5·8/3)/6 = 19/6.

Now collect the pieces, using ħ/(r₀√(mε)) = Λ/(2π·2^(1/6)):

E/ε = (9/8) · 4√30 · Λ/(2π·2^(1/6)) = 3.49 Λ,

δ/V₀ = γE/(B₀V₀) = (19/6)(E/ε)/48 = 0.231 Λ.

These two coefficients belong to this nearest-neighbour Debye model. The linearity in Λ needed just the scaling argument.

LiH AND LiD: WHICH MASS COUNTS?

Student: For LiH against LiD, may I then scale one Debye temperature with the inverse root of the mass?

Lecturer: Which mass? You replace one sublattice and keep the other.

Student: The mass of the formula unit?

Lecturer: That is right for the acoustic branches of our model. Look at the optical modes at long wavelength. The two sublattices move rigidly against each other, with displacements u₁ and u₂ and a restoring constant K:

m₁ü₁ = −K(u₁ − u₂), m₂ü₂ = −K(u₂ − u₁).

Divide by the masses and subtract. The relative displacement oscillates with

ω² = K(1/m₁ + 1/m₂) = K/μ,

where μ = m₁m₂/(m₁ + m₂) is the reduced mass.

Student: But there are a transverse and a longitudinal frequency, and they differ. Does the electric field spoil the scaling?

Lecturer: It changes K. The macroscopic field of the longitudinal mode is proportional to the relative displacement, with a factor set by charges and electronic polarisability. By premise (1) that factor contains no nuclear mass. So there are two constants, K_T and K_L, and both frequencies scale as μ^(−1/2).

Student: Then what is your spectrum for the crystal?

Lecturer: Three acoustic branches in the Debye form, plus three optical branches without dispersion: two at ω_TO and one at ω_LO. That makes six modes per formula unit, and

E = (9/8)kΘ_ac + ½ħ(2ω_TO + ω_LO).

Student: The acoustic part needs a sound speed, and a cubic crystal has a different set of speeds in each direction.

Lecturer: One combination is the same in all directions. For a plane wave along the unit vector n, the three values of ρv² are the eigenvalues of the Christoffel matrix. Its diagonal elements in a cubic crystal are

Γᵢᵢ = C₁₁nᵢ² + C₄₄(1 − nᵢ²).

Since the nᵢ² add up to 1, the trace is C₁₁ + 2C₄₄ for each n. The mean of the three v² is therefore (C₁₁ + 2C₄₄)/(3ρ). I give all three model branches this mean square speed. With ρ = M/V₀ and M the mass of the formula unit,

kΘ_ac = ħ k_D √[(C₁₁ + 2C₄₄)V₀/(3M)].

The elastic constants are taken at the static lattice, so by premise (1) they contain no nuclear mass. Hence Θ_ac scales as M^(−1/2).

Student: And the bulk modulus from the same constants?

Lecturer: Stretch all three axes by a small strain η. The elastic energy density is ½(3C₁₁ + 6C₁₂)η². The relative volume change is 3η at first order, so the same energy density is ½B₀(3η)². Equate the two:

B₀ = (C₁₁ + 2C₁₂)/3.

THE DIFFERENCE OF THE LATTICE CONSTANTS

Student: Then I subtract two dilations?

Lecturer: Yes. V₀ and B₀ are common to both crystals. In rock salt the cubic cell of edge a holds four formula units, so V = a³/4 and δa/a₀ = δ/(3V₀) at first order, with a₀ the static lattice constant. With one γ for all modes, the same in both crystals,

a(LiH) − a(LiD) = a₀ γ [E(LiH) − E(LiD)]/(3B₀V₀).

The cohesive energies differ by E(LiH) − E(LiD) at first order, with LiD the more strongly bound, since the heavier isotope lowers all the model frequencies.

NUMERICAL ILLUSTRATION

Student: Let me see the numbers, and tell me which ones are measured.

Lecturer: The compiled elastic constants (Oses 2018) are C₁₁ = 67.1 GPa, C₁₂ = 17 GPa and C₄₄ = 46 GPa. The compiled optical wavenumbers (arXiv:2311.05107) are 592.41 cm⁻¹ for TO and 1120.11 cm⁻¹ for LO. The masses are 7.016 amu for ⁷Li, 1.008 amu for H and 2.014 amu for D. Two parameters are assumed: a static lattice constant a₀ = 4 Å, and γ = 1 for all modes.

Student: The listings don't state a temperature, and a real crystal is already dilated. Your formulas want values at V₀.

Lecturer: So I add a premise: the model takes the listed numbers as its values for ⁷LiH at V₀ and zero temperature. As for the dilation by itself, it changes B₀ and the frequencies by relative amounts of order E, and so changes the result at order E².

The common quantities are

V₀ = a₀³/4 = 16.0 Å³,
B₀ = 33.7 GPa,
B₀V₀ = 3.37 eV.

For LiH the acoustic part has Θ_ac = 943 K and contributes 0.0914 eV. The optical part is ½hc times the sum of the three wavenumbers, or 0.143 eV. Together, E(LiH) = 0.234 eV per formula unit.

Student: For LiD I multiply the optical part by √(μ_H/μ_D) and the acoustic part by √(M_H/M_D), where the index names the hydrogen isotope?

Lecturer: Yes. The factors are 0.750 and 0.943. The optical energy falls by the larger fraction. The sum is E(LiD) = 0.193 eV, and the difference is

E(LiH) − E(LiD) = 0.0409 eV per formula unit.

Of this, 87 percent comes from the optical branches.

Student: So scaling everything with the formula-unit mass would have missed most of the effect.

Lecturer: In this model, yes. Now the dilations. Relative to the static lattice, the volume grows by 6.96 percent in LiH and by 5.75 percent in LiD. The lattice constants differ by

a(LiH) − a(LiD) = 0.0162 Å,

which is 0.405 percent of a₀. LiH has the larger lattice constant, and to first order its cohesive energy is smaller by 0.0409 eV per formula unit.

Student: And if I doubt your γ?

Lecturer: The first-order difference of the lattice constants is proportional to γ, so rescale it by your own value. The first-order difference of the cohesive energies stays as it is, because γ does not enter it.